**Spin-transfer torque from rotated and cascaded scattering matrices**

The program builds the scattering matrix $S$ of a ferromagnet/spacer/ferromagnet stack from spin-diagonal slab matrices rotated to a common frame. The torque $\boldsymbol\tau_i$ on layer $i$ is the spin current entering it minus that leaving it; $\mathbf m_i$ is its majority-spin direction and $\theta$ the angle between the two layers. For generic tilted slabs, the program asserts that reflection, transmission and torques agree with direct integration of the spinor Schrödinger equation, in a propagating and a tunnelling case. It also asserts that the equilibrium torque follows from the angular derivative of the phase of $\det S$, and that its in-plane part vanishes. Further assertions cover unitarity, $\mathbf m_i\cdot\boldsymbol\tau_i=0$, zero collinear torque, the antiparallel conductance and mesh convergence. A deliberate full-angle error passes the unitarity and collinear-torque checks but fails the other two physical ones. For rough cobalt/copper parameters at 0.1 mV and 90°, the output gives an in-plane torque of 4.67 µJ/m² on the second layer, at a current density of $8.5\times10^6$ A/cm².

## Check in Python

```python
"""
Result under test: for two ferromagnetic slabs with tilted magnetizations, the
spin-diagonal scattering matrices, rotated to one spin frame and cascaded, give
a unitary stack matrix, and the torque on each slab is the net spin current
entering it; it is normal to the slab's own m and vanishes in collinear stacks.
Symbols: kz wave number along the stack (1/nm); m unit vector of majority spin;
theta angle between m1 (along z) and m2 (in the xz plane); r, t reflection and
transmission matrices; torque number = Tr sigma(flux in - flux out), to be
multiplied by (energy window)/(4 pi).  A slab is (thickness nm, V_up eV, V_dn eV).
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import solve_ivp

C = sc.hbar**2 / (2 * sc.m_e * sc.e) * 1e18          # hbar^2/2m in eV nm^2
SIG = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]],
               dtype=complex)
ONE = np.eye(2, dtype=complex)


def dag(a):
    return np.conj(np.swapaxes(a, -1, -2))


def rotation(theta, phi=0.0):
    c, s = np.cos(theta / 2), np.sin(theta / 2)
    p = np.exp(-0.5j * phi)
    return np.array([[c * p, -s * p], [s / p, c / p]])


def direction(theta, phi=0.0):
    return np.array([np.sin(theta) * np.cos(phi),
                     np.sin(theta) * np.sin(phi), np.cos(theta)])


def slab_scalar(kz, d, v):
    q = np.sqrt((C * kz**2 - v) / C + 0j)
    s = np.sin(q * d)
    t = 1 / (np.cos(q * d) - 0.5j * (kz / q + q / kz) * s)
    return 0.5j * (q / kz - kz / q) * s * t, t


def slab_matrix(kz, slab, u):
    d, v_up, v_dn = slab
    ru, tu = slab_scalar(kz, d, v_up)
    rd, td = slab_scalar(kz, d, v_dn)
    out = []
    for up, dn in ((ru, rd), (tu, td)):
        diag = np.zeros((len(kz), 2, 2), dtype=complex)
        diag[:, 0, 0], diag[:, 1, 1] = up, dn
        out.append(u @ diag @ dag(u))
    return out


def polar(a):
    """Tr sigma a a^dagger for every mode, shape (modes, 3)."""
    return np.einsum('iab,nbc,nac->ni', SIG, a, a.conj()).real


def stack(kz, slabs, gap, u1, u2):
    R1, T1 = slab_matrix(kz, slabs[0], u1)
    R2, T2 = slab_matrix(kz, slabs[1], u2)
    p = np.exp(1j * kz * gap)[:, None, None]
    r2, t2, t2b = p * p * R2, T2 * p, p * T2
    a = np.linalg.inv(ONE - R1 @ r2) @ T1             # left incidence
    b = r2 @ a
    r, t = R1 + T1 @ b, t2 @ a
    bb = np.linalg.inv(ONE - r2 @ R1) @ t2b           # right incidence
    ab = R1 @ bb
    tb, rb = T1 @ bb, R2 + t2 @ ab
    mid_l, mid_r = polar(a) - polar(b), polar(ab) - polar(bb)
    S = np.concatenate([np.concatenate([r, tb], 2),
                        np.concatenate([t, rb], 2)], 1)
    return dict(S=S, r=r, t=t, mid=mid_l, left=-polar(r), right=polar(t),
                L1=-polar(r) - mid_l, L2=mid_l - polar(t),
                R1=-polar(tb) - mid_r, R2=mid_r - polar(rb),
                T=np.sum(np.abs(t)**2, axis=(1, 2)))


def defect(S):
    return np.max(np.abs(dag(S) @ S - np.eye(4)))


def direct_solution(kz, slabs, gap, ms):
    """Integrate the spinor equation from right to left; torque from m x s."""
    psi, dpsi = ONE.copy(), 1j * kz * ONE
    gx, gw = np.polynomial.legendre.leggauss(40)
    stored = []
    parts = [(slabs[1], ms[1]), ((gap, 0.0, 0.0), ms[1]), (slabs[0], ms[0])]
    for (d, vu, vd), m in parts:
        pot = (vu + vd) / 2 * ONE - (vd - vu) / 2 * np.einsum('i,iab->ab', m, SIG)
        mat = (pot - C * kz**2 * ONE) / C

        def rhs(x, y):
            return np.concatenate([y[4:], (mat @ y[:4].reshape(2, 2)).ravel()])
        xs = np.append((d * (gx + 1) / 2)[::-1], 0.0)
        sol = solve_ivp(rhs, (d, 0.0), np.concatenate([psi.ravel(), dpsi.ravel()]),
                        method='DOP853', t_eval=xs, rtol=1e-11, atol=1e-12)
        assert sol.success
        waves = sol.y.T
        stored.append((waves[:-1, :4].reshape(-1, 2, 2), gw[::-1] * d / 2, vd - vu, m))
        psi, dpsi = waves[-1, :4].reshape(2, 2), waves[-1, 4:].reshape(2, 2)
    inv_in = np.linalg.inv((psi + dpsi / (1j * kz)) / 2)
    refl = (psi - dpsi / (1j * kz)) / 2 @ inv_in
    torque = []
    for wave, w, delta, m in (stored[2], stored[0]):
        s_int = w @ polar(wave @ inv_in)
        torque.append(delta / (2 * C * kz) * np.cross(m, s_int))
    return refl, inv_in, torque


# ---- test 1: algorithm against direct integration, generic tilted slabs
generic = [(0.9, -0.4, 1.7), (0.7, 0.3, 2.1)]
ang = [(0.4, -0.5), (1.5, 0.9)]
err_rt = err_tau = 0.0
for ez in (3.0, 1.2):
    kt = np.sqrt(ez / C)
    s = stack(np.array([kt]), generic, 0.8, rotation(*ang[0]), rotation(*ang[1]))
    rd, td, tau = direct_solution(kt, generic, 0.8, [direction(*q) for q in ang])
    err_rt = max(err_rt, np.max(np.abs(s['r'][0] - rd)), np.max(np.abs(s['t'][0] - td)))
    err_tau = max(err_tau, np.max(np.abs(s['L1'][0] - tau[0])),
                  np.max(np.abs(s['L2'][0] - tau[1])))
    assert np.linalg.norm(tau[1]) > 1e-3
assert err_rt < 1e-6 and err_tau < 1e-6

# ---- test 2: equilibrium torque from the phase of det S; in-plane part cancels
kg = np.sqrt(np.array([0.7, 1.9, 3.3, 6.1]) / C)
th0, h = 1.1, 1e-5
s0 = stack(kg, generic, 0.8, rotation(0), rotation(th0))
dets = [np.linalg.det(stack(kg, generic, 0.8, rotation(0), rotation(th0 + e))['S'])
        for e in (h, -h)]
phase_slope = np.angle(dets[0] / dets[1]) / (2 * h) / (2 * np.pi)
eq2 = s0['L2'] + s0['R2']
eq1 = s0['L1'] + s0['R1']
err_eq = np.max(np.abs(eq2[:, 1] / (4 * np.pi) - phase_slope))
inplane_eq = max(np.max(np.abs(eq1[:, [0, 2]])), np.max(np.abs(eq2[:, [0, 2]])))
assert err_eq < 1e-7 and inplane_eq < 1e-10
assert np.max(np.abs(phase_slope)) > 1e-4

# ---- worked example: rough free-electron picture of Co/Cu/Co
EF, STEP, GAP, BIAS = 7.0, 2.0, 2.0, 1e-4
D1, D2 = 3.0, 1.5
COBALT = [(D1, 0.0, STEP), (D2, 0.0, STEP)]
KF = np.sqrt(EF / C)
TO_UJ = sc.e * 1e18 * 1e6 / (4 * np.pi)      # (eV/nm^2)/(4 pi) -> uJ/m^2


def mesh(kmax, panels):
    x, w = np.polynomial.legendre.leggauss(16)
    step = kmax / panels
    k = (np.arange(panels)[:, None] * step + step * (x + 1) / 2).ravel()
    return k, np.tile(w * step / 2, panels) * k / (2 * np.pi)


def areal(theta, slabs=COBALT, gap=GAP, kmax=KF, panels=100, turn=None):
    """Mode sums per nm^2: torques on both slabs (bias), transmission, equilibrium."""
    k, w = mesh(kmax, panels)
    s = stack(k, slabs, gap, rotation(0), rotation(theta if turn is None else turn))
    depth = C * (kmax**2 - k**2)
    return dict(b1=w @ (s['L1'] - s['R1']) / 2, b2=w @ (s['L2'] - s['R2']) / 2,
                T=w @ s['T'], eq=(w * depth) @ (s['L2'] + s['R2']), s=s)


def toward1(theta):
    return np.array([-np.cos(theta), 0.0, np.sin(theta)])


def torque2(theta, **kw):
    return BIAS * TO_UJ * (areal(theta, **kw)['b2'] @ toward1(theta))


angles = np.radians([30, 60, 90, 120, 150])
rows, unit_def, long_def, shift, top = [], 0.0, 0.0, 0.0, 0.0
for th in angles:
    A, B = areal(th), areal(th, panels=200)
    unit_def = max(unit_def, defect(A['s']['S']))
    for key in ('L', 'R'):
        long_def = max(long_def, np.max(np.abs(A['s'][key + '1'][:, 2])),
                       np.max(np.abs(A['s'][key + '2'] @ direction(th))))
    shift = max(shift, np.max(np.abs(A['b2'] - B['b2'])), np.max(np.abs(A['b1'] - B['b1'])))
    top = max(top, np.max(np.abs(B['b2'])))
    f = BIAS * TO_UJ
    rows.append((np.degrees(th), f * (B['b2'] @ toward1(th)), f * B['b2'][1],
                 f * B['b1'][0], f * B['b1'][1], (B['b2'] @ toward1(th)) / B['T']))
assert unit_def < 1e-9 and long_def < 1e-9
assert shift < 1e-3 * top

par, anti = areal(0.0), areal(np.pi)
col_def = max(np.max(np.abs(x['s'][n])) for x in (par, anti) for n in ('L1', 'L2', 'R1', 'R2'))
assert col_def < 1e-8
unit_def = max(unit_def, defect(par['s']['S']), defect(anti['s']['S']))
assert unit_def < 1e-8

# antiparallel conductance from scalar two-mirror sums, spins exchanged in slab 2
k, w = mesh(KF, 100)
scalar = 0.0
for v1, v2 in ((0.0, STEP), (STEP, 0.0)):
    ra, ta = slab_scalar(k, D1, v1)
    rb, tb = slab_scalar(k, D2, v2)
    scalar += w @ np.abs(ta * tb / (1 - ra * rb * np.exp(2j * k * GAP)))**2
assert abs(scalar / anti['T'] - 1) < 1e-8

# full angle used in place of half angle: which checks notice?
th60 = np.radians(60)
slip, slip_pi = areal(th60, turn=2 * th60), areal(np.pi, turn=2 * np.pi)
slip_unit = defect(slip['s']['S'])
slip_col = max(np.max(np.abs(slip_pi['s'][n])) for n in ('L1', 'L2', 'R1', 'R2'))
slip_leak = abs(slip['b2'] @ direction(th60)) / np.linalg.norm(slip['b2'])
assert slip_unit < 1e-9 and slip_col < 1e-8 and slip_leak > 1e-2
assert abs(slip_pi['T'] / par['T'] - 1) < 1e-6 and abs(anti['T'] / par['T'] - 1) > 1e-2

# ---- sizes of neglected effects, in-plane torque on slab 2 at 90 degrees
right = np.pi / 2
base = torque2(right)
kT = sc.k * 300 / sc.e
u, wu = np.polynomial.legendre.leggauss(16)
warm = sum(wi / 2 * torque2(right, kmax=np.sqrt((EF + 2 * kT * np.arctanh(ui)) / C))
           for ui, wi in zip(u, wu))
ROUGH = 0.2
rough = (torque2(right, gap=GAP - ROUGH) + 2 * base + torque2(right, gap=GAP + ROUGH)) / 4
steps = [torque2(right, slabs=[(D1, 0.0, v), (D2, 0.0, v)]) for v in (1.5, 2.5)]
MFP_UP, MFP_DN, FLIP, RHO, LEAD = 6.0, 1.0, 40.0, 2e-8, 100e-9
loss_up = C * KF / MFP_UP
loss_dn = C * np.sqrt((EF - STEP) / C) / MFP_DN
lossy = torque2(right, slabs=[(d, -1j * loss_up, STEP - 1j * loss_dn) for d in (D1, D2)])
eq_a, eq_b = areal(right)['eq'][1] * TO_UJ, areal(right, panels=200)['eq'][1] * TO_UJ
assert abs(eq_a - eq_b) < 1e-3 * abs(eq_b) + 1e-3
g_area = sc.e**2 / sc.h * 1e18                       # S/m^2 per (mode/nm^2)
T90 = areal(right)['T']


def cz(z):
    return f"{z.real:+.4f}{z.imag:+.4f}i"


def vec(v):
    return "(" + ", ".join(f"{x + 0.0:+.4f}" for x in v) + ")"


print(f"direct integration vs cascade: r,t error {err_rt:.1e}, torque error {err_tau:.1e}")
print(f"equilibrium torque vs det S phase: error {err_eq:.1e}; in-plane part {inplane_eq:.1e}")
print(f"inputs: E_F {EF} eV, minority step {STEP} eV, majority step 0 eV")
print(f"inputs: F1 {D1} nm, spacer {GAP} nm, F2 {D2} nm, bias {BIAS*1e3:.1f} mV")
print(f"hbar^2/2m = {C:.6f} eV nm^2; k_F = {KF:.4f} 1/nm")
EZ = 3.0
k1 = np.array([np.sqrt(EZ / C)])
print(f"-- one mode, E_z = {EZ} eV, theta = 90 deg, left incidence; k = {k1[0]:.4f} 1/nm")
print(f"minority wave number in slab = {np.sqrt((EZ-STEP)/C):.4f} 1/nm")
for name, d in (("F1", D1), ("F2", D2)):
    for spin, v in (("up", 0.0), ("down", STEP)):
        rr, tt = slab_scalar(k1, d, v)
        print(f"{name} {spin}: r = {cz(rr[0])}, t = {cz(tt[0])}")
Rm, Tm = slab_matrix(k1, COBALT[1], rotation(right))
print(f"F2 rotated R: diagonal {cz(Rm[0,0,0])}, off-diagonal {cz(Rm[0,0,1])}")
print(f"F2 rotated T: diagonal {cz(Tm[0,0,0])}, off-diagonal {cz(Tm[0,0,1])}")
print(f"spacer phase factor exp(ikL) = {cz(np.exp(1j*k1[0]*GAP))}")
one = stack(k1, COBALT, GAP, rotation(0), rotation(right))
for label, key in (("spin current, left lead", "left"), ("spin current, spacer", "mid"),
                   ("spin current, right lead", "right"), ("torque number on F1", "L1"),
                   ("torque number on F2", "L2")):
    print(f"{label} (x,y,z) = {vec(one[key][0])}")
print(f"transmission summed over spins = {one['T'][0]:.4f}; unitarity defect {defect(one['S']):.1e}")
print("-- sum over k-parallel, torques in uJ/m^2 at the stated bias")
print("theta deg | F2 toward m1 | F2 along y | F1 toward m2 | F1 along y | F2 in-plane/(hbar J/2e)")
for row in rows:
    print(f"{row[0]:5.0f} {row[1]:+10.4f} {row[2]:+10.4f} {row[3]:+10.4f} {row[4]:+10.4f} {row[5]:+9.4f}")
print(f"mesh doubling: largest torque shift {shift*BIAS*TO_UJ:.1e} uJ/m^2")
print(f"conductance per area: parallel {par['T']*g_area:.4e}, antiparallel {anti['T']*g_area:.4e} S/m^2")
print(f"(G_P - G_AP)/G_AP = {100*(par['T']/anti['T']-1):.2f} %")
print(f"current density at 90 deg = {T90*g_area*BIAS*1e-4:.3e} A/cm^2")
print(f"largest unitarity defect {unit_def:.1e}; largest m.torque {long_def:.1e}")
print(f"largest collinear torque number (0 and 180 deg) {col_def:.1e}")
print(f"full-angle slip: unitarity defect {slip_unit:.1e}, torque at 180 deg {slip_col:.1e}")
print(f"full-angle slip: |m2.torque|/|torque| at 60 deg = {slip_leak:.4f}")
print(f"full-angle slip: G(180)/G(0) = {slip_pi['T']/par['T']:.6f}; correct {anti['T']/par['T']:.6f}")
print("-- neglected effects, F2 in-plane torque at 90 deg")
print(f"thermal smearing at 300 K: {100*(warm/base-1):+.3f} %")
print(f"spacer roughness +-{ROUGH} nm (weights 1/4,1/2,1/4): {100*(rough/base-1):+.2f} %")
print(f"minority step 1.5 eV: {100*(steps[0]/base-1):+.1f} %; 2.5 eV: {100*(steps[1]/base-1):+.1f} %")
print(f"rough Co mean free paths: majority {MFP_UP} nm, minority {MFP_DN} nm")
print(f"absorbing potential, symmetric bias split only (not the size of bulk scattering): {100*(lossy/base-1):+.1f} %")
print(f"minority electrons scattered in one pass of F2 at normal incidence: {100*(1-np.exp(-D2/MFP_DN)):.0f} %")
print(f"spin flip in F2, thickness/rough flip length {FLIP:.0f} nm: {100*D2/FLIP:.1f} %")
print(f"stack resistance-area at 90 deg {1e15/(T90*g_area):.3f} fOhm m^2")
print(f"100 nm Cu lead at rough {RHO*1e8:.0f} uOhm cm: {RHO*LEAD*1e15:.2f} fOhm m^2")
print(f"equilibrium exchange torque on F2 along y, 0 K: {eq_b:+.3f} uJ/m^2 (mesh shift {abs(eq_a-eq_b):.1e})")
print("done: every assertion held")
```

Running it gives:

```
direct integration vs cascade: r,t error 2.5e-11, torque error 2.8e-11
equilibrium torque vs det S phase: error 9.8e-13; in-plane part 1.3e-15
inputs: E_F 7.0 eV, minority step 2.0 eV, majority step 0 eV
inputs: F1 3.0 nm, spacer 2.0 nm, F2 1.5 nm, bias 0.1 mV
hbar^2/2m = 0.038100 eV nm^2; k_F = 13.5546 1/nm
-- one mode, E_z = 3.0 eV, theta = 90 deg, left incidence; k = 8.8736 1/nm
minority wave number in slab = 5.1232 1/nm
F1 up: r = +0.0000+0.0000i, t = +0.0827+0.9966i
F1 down: r = +0.0709+0.1744i, t = -0.9098+0.3698i
F2 up: r = +0.0000+0.0000i, t = +0.7358+0.6772i
F2 down: r = +0.4893-0.0724i, t = +0.1272+0.8598i
F2 rotated R: diagonal +0.2446-0.0362i, off-diagonal -0.2446+0.0362i
F2 rotated T: diagonal +0.4315+0.7685i, off-diagonal +0.3043-0.0913i
spacer phase factor exp(ikL) = +0.4515-0.8923i
spin current, left lead (x,y,z) = (+0.1463, +0.1759, -0.0012)
spin current, spacer (x,y,z) = (+0.2155, +0.0887, -0.0012)
spin current, right lead (x,y,z) = (+0.2155, +0.0606, +0.0477)
torque number on F1 (x,y,z) = (-0.0691, +0.0873, +0.0000)
torque number on F2 (x,y,z) = (+0.0000, +0.0281, -0.0488)
transmission summed over spins = 1.7523; unitarity defect 8.9e-16
-- sum over k-parallel, torques in uJ/m^2 at the stated bias
theta deg | F2 toward m1 | F2 along y | F1 toward m2 | F1 along y | F2 in-plane/(hbar J/2e)
   30    +1.8911    +0.1308    -1.8342    -0.0258   +0.0637
   60    +3.5530    +0.2260    -3.4511    -0.0342   +0.1222
   90    +4.6696    +0.2610    -4.5396    -0.0258   +0.1672
  120    +4.7305    +0.2269    -4.6012    -0.0127   +0.1794
  150    +3.1379    +0.1316    -3.0526    -0.0041   +0.1267
mesh doubling: largest torque shift 1.8e-05 uJ/m^2
conductance per area: parallel 9.0893e+14, antiparallel 7.3032e+14 S/m^2
(G_P - G_AP)/G_AP = 24.46 %
current density at 90 deg = 8.488e+06 A/cm^2
largest unitarity defect 1.6e-14; largest m.torque 1.0e-14
largest collinear torque number (0 and 180 deg) 2.2e-15
full-angle slip: unitarity defect 1.6e-15, torque at 180 deg 7.5e-14
full-angle slip: |m2.torque|/|torque| at 60 deg = 0.8650
full-angle slip: G(180)/G(0) = 1.000000; correct 0.803491
-- neglected effects, F2 in-plane torque at 90 deg
thermal smearing at 300 K: -0.005 %
spacer roughness +-0.2 nm (weights 1/4,1/2,1/4): -0.59 %
minority step 1.5 eV: -25.1 %; 2.5 eV: +23.9 %
rough Co mean free paths: majority 6.0 nm, minority 1.0 nm
absorbing potential, symmetric bias split only (not the size of bulk scattering): +8.0 %
minority electrons scattered in one pass of F2 at normal incidence: 78 %
spin flip in F2, thickness/rough flip length 40 nm: 3.8 %
stack resistance-area at 90 deg 1.178 fOhm m^2
100 nm Cu lead at rough 2 uOhm cm: 2.00 fOhm m^2
equilibrium exchange torque on F2 along y, 0 K: -17.912 uJ/m^2 (mesh shift 7.3e-03)
done: every assertion held
```
